\section*{Reading the visibility of an electronic Mach--Zehnder interferometer backwards}

At filling factor 2 the outer edge channel is split at A into two arms and recombined at B. The inner channel is not partitioned, and its current is kept out of the conductance $G$. The splitters have transmissions $T_A,T_B$ and reflections $R_j=1-T_j$, all independent of energy. For the outer channel two lines are to be annotated:
\begin{equation}
\mathcal T(E)=T_AT_B+R_AR_B+2\sqrt{T_AR_AT_BR_B}\,\cos\!\left(\frac{2\pi\Phi}{\Phi_0}+\frac{E\tau}{\hbar}+\text{const}\right),
\label{eq:T}
\end{equation}
\begin{equation}
\nu=2\sqrt{T_AR_A}\;\frac{X}{\sinh X}\;e^{-s/2},\qquad X=\frac{\pi k_B\theta\tau}{\hbar},\qquad T_B=\tfrac12 .
\label{eq:nu}
\end{equation}
Here $\Phi_0=h/e$, $\tau=\Delta L/v$ is the delay between the arms, $E$ is counted from the electrochemical potential, $\theta$ is the temperature, and $s=\langle\delta\varphi^2\rangle$ is the variance of a Gaussian phase noise with zero mean. The visibility is $\nu=(G_{\max}-G_{\min})/(G_{\max}+G_{\min})$ as the flux $\Phi$ is swept.

\paragraph{The data.} These readings are made for the exercise. The arms measure 12 and 10 $\mu$m, each with standard uncertainty 50 nm. With B fully open, $hG/e^2=$ 0.30. With B set to $T_B=1/2$, the visibilities are

\begin{tabular}{lccc}
$\theta$ (K) & 0.03 & 0.06 & 0.1\\
$\nu$ & 0.69 & 0.61 & 0.47
\end{tabular}

The standard uncertainty is 0.005 for each $\nu$ and 0.01 for both $T_A$ and the setting of $T_B$. All errors are independent. Wanted are $T_A$, $\tau$, $v$ and $s$.

\paragraph{Note 1, beside the cosine in (\ref{eq:T}).} Take each splitter as a matrix with $\sqrt{T_j}$ on the diagonal and $i\sqrt{R_j}$ off it. The amplitude at the first drain is
\begin{equation}
\sqrt{T_AT_B}\,e^{i\varphi_1}-\sqrt{R_AR_B}\,e^{i\varphi_2}.
\end{equation}
Its squared modulus is (\ref{eq:T}) with total phase $\varphi_1-\varphi_2+\pi$. The second drain receives $T_AR_B+R_AT_B$ minus the same cosine term, so the two probabilities add to 1.

\paragraph{Note 2, beside $E\tau/\hbar$.} Let both arms have the same constant velocity $v$, so that $k(E)=k_0+E/(\hbar v)$. With arm 1 the longer one, $k(L_1-L_2)$ contributes $E\,\Delta L/(\hbar v)$ and a constant. The length common to both arms drops out.

\paragraph{Note 3, beside $T_B=1/2$.} The flux-averaged transmission is then $1/2$ for every $T_A$, so it carries no information about splitter A. Opening B makes $R_B=0$ and $\mathcal T=T_A$. If this leaves A unchanged, the reading gives $T_A=$ 0.30 directly.

\paragraph{Note 4, beside $X/\sinh X$.} In linear response $G=(e^2/h)\int(-f')\,\mathcal T\,dE$. Put $x=E/k_B\theta$ and $a=k_B\theta\tau/\hbar>0$. The thermal weight is even, so the cosine is multiplied by
\begin{equation}
I=\int_{-\infty}^{\infty}\frac{e^{iax}}{4\cosh^2(x/2)}\,dx .
\end{equation}
Shifting $x$ by $2\pi i$ multiplies the integrand by $e^{-2\pi a}$. The strip between the two lines holds one double pole, at $x=i\pi$, with residue $-ia\,e^{-\pi a}$. Hence
\begin{equation}
I\,(1-e^{-2\pi a})=2\pi a\,e^{-\pi a},\qquad I=\frac{\pi a}{\sinh\pi a}=\frac{X}{\sinh X}.
\end{equation}

\paragraph{Note 5, beside $e^{-s/2}$.} Let the noise be independent of energy and temperature, and let each conductance be averaged over it before the extremes are taken. Then $\langle\cos(\varphi+\delta\varphi)\rangle=e^{-s/2}\cos\varphi$. If the extremes were instead taken at frozen $\delta\varphi$, the noise would shift the fringe and leave its amplitude unchanged.

\paragraph{Note 6, inverting for the delay.} Number the readings 1, 2, 3 by rising temperature. The ratio of the outer two is free of $T_A$, $T_B$ and $s$:
\begin{equation}
\frac{\nu_3}{\nu_1}=\frac{\theta_3}{\theta_1}\,\frac{\sinh X_1}{\sinh(X_1\theta_3/\theta_1)} .
\label{eq:ratio}
\end{equation}
With $c_i=X_i\coth X_i$, the logarithm of the right side has slope $c_1-c_3$ in $\ln\tau$. Since
\begin{equation}
\frac{d}{dX}\,X\coth X=\frac{\tfrac12\sinh 2X-X}{\sinh^2X}>0\qquad(X>0),
\end{equation}
this slope is negative. The ratio falls from 1 to 0 as $\tau$ grows, and any measured ratio between these limits fixes one delay. Here $X_1=$ 0.499, which gives $\tau=$ 40.5 ps and $v=\Delta L/\tau=$ 49.4 km/s.

\paragraph{Note 7, inverting for the noise.} Solving (\ref{eq:nu}) at the lowest temperature gives
\begin{equation}
s=2\ln\!\left(\frac{2\sqrt{T_AR_A}}{\nu_1}\,\frac{X_1}{\sinh X_1}\right),
\end{equation}
so $s=$ 0.485 rad$^2$, a root-mean-square phase of 0.697 rad.

\paragraph{Note 8, how errors reach $\tau$ and $v$.} Write $\varepsilon_i=\delta\nu_i/\nu_i$. Linearising (\ref{eq:ratio}),
\begin{equation}
\frac{\delta\tau}{\tau}=\frac{\varepsilon_1-\varepsilon_3}{c_3-c_1},\qquad
\frac{\delta v}{v}=\frac{\delta(\Delta L)}{\Delta L}-\frac{\delta\tau}{\tau}.
\label{eq:dtau}
\end{equation}
The factor $1/(c_3-c_1)$ equals 1.42, so relative errors of the visibilities are enlarged. Adding independent errors in squares gives standard uncertainties of 0.74 ps for $\tau$ and 2.0 km/s for $v$.

\paragraph{Note 9, how errors reach $s$.} An error in $\nu_1$ acts twice, directly and through $\tau$. Away from $T_B=1/2$ the prefactor of $\nu$ is $2\sqrt{T_AR_AT_BR_B}/(T_AT_B+R_AR_B)$. At $T_B=1/2$ its numerator is stationary in $T_B$, but its denominator has slope $2T_A-1$. Together,
\begin{equation}
\delta s=(1-2T_A)\left[\frac{\delta T_A}{T_AR_A}+4\,\delta T_B\right]-2\,\frac{(c_3-1)\,\varepsilon_1-(c_1-1)\,\varepsilon_3}{c_3-c_1}.
\end{equation}
The contributions of $T_A$, $T_B$, $\nu_1$ and $\nu_3$ are 0.019, 0.016, 0.016 and 0.0025 rad$^2$. Added in squares they give 0.030 rad$^2$. At $T_A=1/2$ both splitter terms would vanish to first order.

\paragraph{Note 10, the reading left over.} The middle visibility was not used. The inferred delay predicts
\begin{equation}
\nu_2=\nu_1\,\frac{X_2}{\sinh X_2}\,\frac{\sinh X_1}{X_1},\qquad
\frac{\delta\nu_2}{\nu_2}=(1-w)\,\varepsilon_1+w\,\varepsilon_3,\qquad w=\frac{c_2-c_1}{c_3-c_1},
\end{equation}
which is 0.612, against the reading 0.61. The difference lies within its standard uncertainty of 0.0062.

A rival model has equal arms, $\tau=0$, and a variance $s=s_0+b\theta$. It makes $\ln\nu$ linear in $\theta$ and predicts 0.585. The reading exceeds this by more than three standard uncertainties of the difference, each 0.0062. If $\tau$, $s_0$ and $b$ are all left free, three visibilities face three unknowns and no reading remains as a test.

\paragraph{Summary.} Under the premises of Notes 1 to 5:
\begin{equation}
\begin{aligned}
T_A&=0.30\pm 0.01, &\quad \tau&=(40.5\pm 0.74)\ \text{ps},\\
v&=(49.4\pm 2.0)\ \text{km/s}, &\quad s&=(0.485\pm 0.030)\ \text{rad}^2.
\end{aligned}
\end{equation}